# The Mexican-hat band edge and true gap of biased bilayer graphene: a program that tests the result

```python
"""Band edge of Bernal bilayer graphene with layer asymmetry U and hopping g.
Result under test: gap = |U| g / sqrt(U^2 + g^2), reached on a ring in momentum.
Symbols: sites A1, B1 at +U/2 and A2, B2 at -U/2; g joins B1 and A2;
y = gamma0 |f(k)| is the in-plane coupling (y = v p near a valley point);
S = U^2 + g^2; E0 = half the gap; y0 = value of y on the ring.
Energies are in eV and lengths in nm unless a name says otherwise.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

# Rough typical parameters of bilayer graphene and its gate dielectric
a = 0.246
layer_distance = 0.335
gamma0, g, U = 3.1, 0.38, 0.20
gamma3, gamma4, dimer_shift = 0.30, 0.14, 0.02
eps_hbn, breakdown_MVcm = 3.5, 10.0
temperature = 300.0
hv = np.sqrt(3) / 2 * a * gamma0                  # hbar v in eV nm
v = hv * 1e-9 * const.e / const.hbar              # m/s
kT = const.k * temperature / const.e


def chain(y, U, g):
    return np.array([[U/2, y, 0, 0], [y, U/2, g, 0],
                     [0, g, -U/2, y], [0, 0, y, -U/2]], float)


def conduction(y, U, g):
    return np.linalg.eigvalsh(chain(y, U, g))[2]


def gap_formula(U, g):
    return abs(U) * g / np.sqrt(U**2 + g**2)


def ring_formula(U, g):
    return abs(U) / 2 * np.sqrt((2*g**2 + U**2) / (U**2 + g**2))


# Symbolic test: completed-square energies against the determinant
Es, Us, gs, ys = sp.symbols("E U g y", positive=True)
Hs = sp.Matrix([[Us/2, ys, 0, 0], [ys, Us/2, gs, 0],
                [0, gs, -Us/2, ys], [0, 0, ys, -Us/2]])
Ss = Us**2 + gs**2
Rs = sp.sqrt(gs**4/4 + ys**2*Ss)
edge2 = Us**2*gs**2/(4*Ss)
roots2 = [edge2 + (Rs + sign*Ss/2)**2/Ss for sign in (-1, 1)]
difference = (Hs - Es*sp.eye(4)).det() - (Es**2-roots2[0])*(Es**2-roots2[1])
assert sp.simplify(sp.expand(difference)) == 0

# Gap and ring by diagonalization and minimization, U below and above g
table = []
for U_test in (0.05, 0.10, 0.20, 0.40, 1.00):
    found = minimize_scalar(
        lambda y: np.diff(np.linalg.eigvalsh(chain(y, U_test, g))[1:3])[0],
        bounds=(0, 2*U_test), method="bounded", options={"xatol": 1e-10})
    assert abs(found.fun - gap_formula(U_test, g)) < 1e-10
    assert abs(found.x - ring_formula(U_test, g)) < 1e-5
    table.append((U_test, found.fun))

S = U**2 + g**2
gap = gap_formula(U, g)
E0 = gap / 2
y0 = ring_formula(U, g)
depth = U/2 * (1 - g/np.sqrt(S))
assert abs(conduction(0, U, g) - conduction(y0, U, g) - depth) < 1e-12

# Radial mass at the brim and curvature at the centre, by finite differences
mass_v2 = g * S**1.5 / (2*U*(2*g**2 + U**2))      # m v^2 in eV
h = 1e-3
curvature = (conduction(y0+h, U, g) - 2*conduction(y0, U, g)
             + conduction(y0-h, U, g)) / h**2
assert abs(curvature*mass_v2 - 1) < 1e-3          # finite-step error
small = 0.002
centre_slope = (conduction(small, U, g) - U/2) / small**2
assert abs(centre_slope / (-U/g**2) - 1) < 1e-3   # next order in y^2
mass_ratio = mass_v2 * const.e / v**2 / const.m_e


# Annular Fermi sea: count states between the two Fermi radii
def counted_density(E):
    inner = brentq(lambda y: conduction(y, U, g)-E, 0, y0, xtol=1e-14)
    outer = brentq(lambda y: conduction(y, U, g)-E, y0, 2*U, xtol=1e-14)
    return (outer**2 - inner**2) / (np.pi*hv**2)


E_mid = (E0 + U/2) / 2
n_mid = 2*np.sqrt(S*(E_mid**2 - E0**2)) / (np.pi*hv**2)
assert abs(counted_density(E_mid)/n_mid - 1) < 1e-8
dos_mid = 2*np.sqrt(S)*E_mid/(np.pi*hv**2*np.sqrt(E_mid**2 - E0**2))
dE = 1e-5
dos_counted = (counted_density(E_mid+dE)-counted_density(E_mid-dE))/(2*dE)
assert abs(dos_counted/dos_mid - 1) < 1e-4
n_star = U**2 / (np.pi*hv**2)
outer_top = brentq(lambda y: conduction(y, U, g)-U/2, y0, 2*U)
assert abs(outer_top**2/(np.pi*hv**2)/n_star - 1) < 1e-8


# Full lattice model, with the hoppings that the derivation leaves out
def structure_factor(kx, ky):
    return (np.exp(1j*ky*a/np.sqrt(3))
            + 2*np.exp(-1j*ky*a/(2*np.sqrt(3)))*np.cos(kx*a/2))


def lattice_bands(kx, ky, t3, t4, shift):
    f = structure_factor(kx, ky)
    H = np.zeros(f.shape + (4, 4), complex)
    H[..., 0, 0], H[..., 1, 1] = U/2, U/2 + shift
    H[..., 2, 2], H[..., 3, 3] = -U/2 + shift, -U/2
    upper = {(0, 1): -gamma0*f, (0, 2): t4*f, (0, 3): -t3*f.conj(),
             (1, 2): g + 0*f, (1, 3): t4*f, (2, 3): -gamma0*f}
    for (i, j), value in upper.items():
        H[..., i, j] = value
        H[..., j, i] = value.conj()
    return np.linalg.eigvalsh(H)


def zone_grid(n):
    s, t = np.meshgrid(np.arange(n)/n, np.arange(n)/n)
    return 2*np.pi/a*s, 2*np.pi/a*(2*t - s)/np.sqrt(3)


K = 4*np.pi/(3*a)
assert abs(gamma0*abs(structure_factor(K+1e-5, 0.0))/1e-5/hv - 1) < 1e-4
radius, angle = np.meshgrid(np.linspace(0, 0.3/hv, 501),
                            2*np.pi*np.arange(120)/120)
zone_kx, zone_ky = zone_grid(60)


def lattice_edges(t3=0.0, t4=0.0, shift=0.0):
    near = lattice_bands(K + radius*np.cos(angle), radius*np.sin(angle),
                         t3, t4, shift)
    far = lattice_bands(zone_kx, zone_ky, t3, t4, shift)
    bottom, top = near[..., 2].min(), near[..., 1].max()
    # no lower edge elsewhere in the zone (up to the radial grid error)
    assert far[..., 2].min() > bottom - 1e-6
    assert far[..., 1].max() < top + 1e-6
    return bottom - top, near[..., 2].min(axis=1)


gap_lattice, brim_ideal = lattice_edges()
assert abs(gap_lattice - gap) < 1e-6              # radial grid error
gap_t3, brim_t3 = lattice_edges(t3=gamma3)
gap_t4, brim_t4 = lattice_edges(t4=gamma4)
gap_shift, _ = lattice_edges(shift=dimer_shift)
gap_all, brim_all = lattice_edges(gamma3, gamma4, dimer_shift)


def pockets(brim):
    return int(np.sum((brim < np.roll(brim, 1)) & (brim < np.roll(brim, -1))))


assert pockets(brim_t3) == 3 and pockets(brim_all) == 3
# gamma3, not gamma4, causes the break-up (lattice warping is far smaller)
assert np.ptp(brim_t3) > 20*max(np.ptp(brim_ideal), np.ptp(brim_t4))


# Layer charge per momentum and spin at neutrality
def layer_transfer(x):
    Q = np.sqrt((x - U**2/4)**2 + g**2*U**2/4)
    energy_sum = np.sqrt(g**2 + U**2/2 + 2*x + 2*Q)
    return U*(1 + (g**2/2 - x + U**2/4)/Q) / (2*energy_sum)


for y in (0.0, 0.07, 0.2, 0.6, 2.0):
    occupied = np.linalg.eigh(chain(y, U, g))[1][:, :2]**2
    weight = (occupied[2:].sum() - occupied[:2].sum()) / 2
    assert abs(weight - layer_transfer(y**2)) < 1e-10

fine_kx, fine_ky = zone_grid(1200)
x_zone = gamma0**2*np.abs(structure_factor(fine_kx, fine_ky))**2
n_layer = 2*layer_transfer(x_zone).mean() / (np.sqrt(3)/2*a**2)
cone = sum(quad(lambda y: y*layer_transfer(y*y), lo, hi, limit=200)[0]
           for lo, hi in ((0, 0.5), (0.5, 5), (5, 100)))
n_cone = 2*cone / (np.pi*hv**2)
assert abs(n_cone/n_layer - 1) < 0.10             # cone replaces true bands
field_inside = U / layer_distance                 # V/nm
field_screen = n_layer*1e18*const.e/const.epsilon_0*1e-9
field_external = field_inside + field_screen
field_hbn_MVcm = 10*field_external/eps_hbn


# Thermal electrons at neutrality, ideal bands
def thermal_integrand(y):
    levels = np.linalg.eigvalsh(chain(y, U, g))[2:]
    return 2*y/(np.pi*hv**2)*np.sum(1/(np.exp(levels/kT) + 1))


n_thermal = quad(thermal_integrand, 0, 1.5, limit=200)[0]

print(f"in-plane hopping gamma0 = {gamma0:.2f} eV (rough)")
print(f"interlayer hopping g = {g:.2f} eV (rough)")
print(f"asymmetry U = {U:.2f} eV")
print(f"lattice constant a = {a:.3f} nm")
print(f"layer distance = {layer_distance:.3f} nm")
print(f"hbar v = {hv:.4f} eV nm")
print(f"velocity v = {v:.4e} m/s")
print(f"sqrt(U^2+g^2) = {np.sqrt(S):.4f} eV")
print(f"gap by formula = {1e3*gap:.2f} meV = {gap*const.e:.4e} J")
print(f"gap by full-zone lattice model = {1e3*gap_lattice:.2f} meV")
print(f"band edge E0 = {1e3*E0:.2f} meV")
print(f"ring coupling y0 = {1e3*y0:.2f} meV")
print(f"ring radius p0/hbar = {y0/hv:.4f} 1/nm")
print(f"hat depth = {1e3*depth:.2f} meV")
print(f"hat depth / k_B = {depth*const.e/const.k:.1f} K")
print(f"radial mass at brim = {mass_ratio:.4f} electron masses")
print(f"density closing the annulus n* = {n_star*1e14:.3e} 1/cm2")
for U_test, gap_test in table:
    print(f"diagonalized gap at U = {1e3*U_test:.0f} meV: "
          f"{1e3*gap_test:.2f} meV")
print(f"gamma3 = {gamma3:.2f} eV, gamma4 = {gamma4:.2f} eV (rough)")
print(f"dimer-site shift = {dimer_shift:.3f} eV (rough)")
print(f"gap with gamma3 only = {1e3*gap_t3:.2f} meV")
print(f"gap with gamma4 only = {1e3*gap_t4:.2f} meV")
print(f"gap with dimer shift only = {1e3*gap_shift:.2f} meV")
print(f"gap with all three = {1e3*gap_all:.2f} meV")
print(f"brim height variation, ideal = {1e3*np.ptp(brim_ideal):.3f} meV")
print(f"brim height variation, gamma3 only = {1e3*np.ptp(brim_t3):.2f} meV")
print(f"brim height variation, all three = {1e3*np.ptp(brim_all):.2f} meV")
print(f"conduction pockets per valley, all three = {pockets(brim_all)}")
print(f"thermal energy at {temperature:.0f} K = {1e3*kT:.2f} meV")
print(f"thermal electron density = {n_thermal*1e14:.3e} 1/cm2")
print(f"charge moved between layers = {n_layer*1e14:.3e} 1/cm2")
print(f"same from cone integral = {n_cone*1e14:.3e} 1/cm2")
print(f"field between layers U/(e d) = {field_inside:.3f} V/nm")
print(f"screening field = {field_screen:.3f} V/nm")
print(f"external field D/eps0 = {field_external:.3f} V/nm")
print(f"unscreened asymmetry = {field_external*layer_distance:.3f} eV")
print(f"hBN relative permittivity = {eps_hbn:.1f} (rough)")
print(f"field in hBN = {field_hbn_MVcm:.2f} MV/cm")
print(f"hBN breakdown field = {breakdown_MVcm:.0f} MV/cm (rough)")
print(f"field / breakdown field = {field_hbn_MVcm/breakdown_MVcm:.2f}")
print("all tests passed")
```

Running it gives:

```
in-plane hopping gamma0 = 3.10 eV (rough)
interlayer hopping g = 0.38 eV (rough)
asymmetry U = 0.20 eV
lattice constant a = 0.246 nm
layer distance = 0.335 nm
hbar v = 0.6604 eV nm
velocity v = 1.0034e+06 m/s
sqrt(U^2+g^2) = 0.4294 eV
gap by formula = 176.98 meV = 2.8356e-20 J
gap by full-zone lattice model = 176.98 meV
band edge E0 = 88.49 meV
ring coupling y0 = 133.53 meV
ring radius p0/hbar = 0.2022 1/nm
hat depth = 11.51 meV
hat depth / k_B = 133.5 K
radial mass at brim = 0.0400 electron masses
density closing the annulus n* = 2.919e+12 1/cm2
diagonalized gap at U = 50 meV: 49.57 meV
diagonalized gap at U = 100 meV: 96.71 meV
diagonalized gap at U = 200 meV: 176.98 meV
diagonalized gap at U = 400 meV: 275.50 meV
diagonalized gap at U = 1000 meV: 355.22 meV
gamma3 = 0.30 eV, gamma4 = 0.14 eV (rough)
dimer-site shift = 0.020 eV (rough)
gap with gamma3 only = 164.99 meV
gap with gamma4 only = 176.69 meV
gap with dimer shift only = 176.79 meV
gap with all three = 164.25 meV
brim height variation, ideal = 0.000 meV
brim height variation, gamma3 only = 10.70 meV
brim height variation, all three = 7.32 meV
conduction pockets per valley, all three = 3
thermal energy at 300 K = 25.85 meV
thermal electron density = 1.160e+11 1/cm2
charge moved between layers = 3.897e+12 1/cm2
same from cone integral = 3.883e+12 1/cm2
field between layers U/(e d) = 0.597 V/nm
screening field = 0.705 V/nm
external field D/eps0 = 1.302 V/nm
unscreened asymmetry = 0.436 eV
hBN relative permittivity = 3.5 (rough)
field in hBN = 3.72 MV/cm
hBN breakdown field = 10 MV/cm (rough)
field / breakdown field = 0.37
all tests passed
```
